A charge-conserving monolayer transistor model from subthreshold to degeneracy

A monolayer transistor with a 4 nm oxide is held at a drain voltage of 0.5 V. At a gate voltage of −0.30 V its current changes by one decade per 59.5 mV; at 0 V one decade takes 124.5 mV. The source density has then reached 1.2·10¹² cm⁻², about a ninth of the value at which Fermi statistics matter strongly. If Fermi filling is replaced by Boltzmann filling at the same gate voltage, the result is 124.0 mV. Degeneracy therefore does not end the exponential regime here. The model below shows what does, and gives currents and charges by one set of formulas at every bias.

**Assumptions and the charge equation**

The channel is n-type, with one parabolic band edge, constant mobility μ, length L and width W. There are no traps or dopants. The gate acts locally on the channel (the gradual-channel approximation). The source is at x = 0 and the drain at x = L. Let q be the positive elementary charge, φ = kT/q, Q the magnitude of the electron charge per area, ψ the channel potential and V the local quasi-Fermi potential, equal to Vs at the source and Vd at the drain. The origin of gate voltage is chosen so that an empty channel at Vg = 0 has its band edge at the zero-volt Fermi level.

With η = (ψ − V)/φ and a constant density of states g, filling the band gives

n = g kT ∫₀^∞ dy/[1 + exp(y − η)] = g kT ln(1 + exp η),

because −ln[1 + exp(η − y)] is a primitive of the integrand. Define C_q = q²g, Qc = C_q φ and u = Q/Qc. Then u = ln(1 + exp η).

The gate capacitor requires C_ox(Vg − ψ) = Q. Hence Vg − ψ = φcu, with c = C_q/C_ox. Adding ψ − V = φη and writing v = (Vg − V)/φ gives

h(η) = η + c ln(1 + exp η) = v.

Since exp η = exp u − 1, the same equation in terms of u is

v = f(u) = cu + ln(exp u − 1), f′(u) = c + 1/[1 − exp(−u)].

The slope dQ/dVg = C_q/f′ is the oxide capacitance in series with the quantum capacitance C_q[1 − exp(−u)].

**Newton iteration and its error**

The function h is increasing and convex: with σ = 1/(1 + exp(−η)), h′ = 1 + cσ and h″ = cσ(1 − σ) > 0. Start at η₀ = v, where h(η₀) − v = c ln(1 + exp v) > 0, so the start lies to the right of the root. A tangent to a convex function lies below it, so the next iterate also satisfies h ≥ v. The iterates therefore descend to the root without crossing it. Let e_k be the distance from the root at step k. Taylor's formula gives

h(η_k) − v = h′(η_k)e_k − ½h″(ζ)e_k²,

with ζ between the root and η_k. Subtracting the Newton correction leaves

e_(k+1) = h″(ζ)e_k²/[2h′(η_k)],

which is quadratic convergence. For 2001 values of v from −20 to 80, six steps gave u to a relative accuracy of 10⁻¹¹.

An input error δv produces δu = δv/f′, or

δu/u = δv/w, w(u) = u f′(u) = cu + u/[1 − exp(−u)].

Since u ≥ 1 − exp(−u), w is at least one. The relative error of the density thus never exceeds the absolute error of v, to first order, even deep in subthreshold.

**Current and its derivatives**

Conventional current J, counted from drain to source, is μWQ dV/dx. This contains both drift and diffusion. From V = ψ − φη and du = [1 − exp(−u)]dη,

Q dV/dx = Q dψ/dx − φ{u/[1 − exp(−u)]} dQ/dx.

The factor in front of dQ/dx is the Einstein ratio D/μ. It tends to φ for small u and to φu for large u.

In steady state J is constant. Integrating over the channel with dV = −φf′du, where the minus sign reverses the limits, gives

I = (μW/L) ∫ Q dV = (μW/L)φQc ∫ w du, u from u_d to u_s.

Put u = u_d + Δs, with Δ = u_s − u_d and 0 ≤ s ≤ 1, and let M = ∫₀¹ w ds. Then

I = (μW/L)φQc Δ M.

Differentiating the integral over V at its limits gives ∂I/∂Vd = (μW/L)Q_d and ∂I/∂Vs = −(μW/L)Q_s. A common shift of all three voltages changes nothing, so ∂I/∂Vg = (μW/L)(Q_s − Q_d). Dividing the current by this last derivative gives the local swing:

dVg/d(log₁₀ I) = φ M ln 10.

The swing thus measures the mean of w over the densities present in the channel.

**Two separate transitions**

For small u, w = 1 + (c + ½)u + O(u²). The term cu comes from charging the oxide capacitor, the term u/2 from Fermi statistics. Charging becomes important at u = 1/c, degeneracy at u = 1. The gate voltages of these two marks differ by

φ{c − 1 + ln[(exp 1 − 1)/(exp(1/c) − 1)]},

which vanishes at c = 1. In the example C_q = 66.9 µF/cm² and C_ox = 3.54 µF/cm², so c = 18.9. The marks lie at −0.05 V and 0.50 V. Well inside this range, oxide charging dominates w while the electrons are still mostly nondegenerate.

The small Boltzmann error at Vg = 0 can now be calculated. Let the drain density be negligible and u ≪ 1, with no restriction on cu. At fixed Vg the statistical term u/2 in f lowers the source value by δu = (u/2)/(c + 1/u) = u²/[2(1 + cu)]. It raises M directly by u/4, and the lower density reduces M by cδu/2. The net change is

u/4 − cu²/[4(1 + cu)] = u/[4(1 + cu)].

With u = 0.113 this is 0.0090, or 0.54 mV per decade, as found. The gate capacitor absorbs most of the statistical correction.

The current error follows from the same expansion. In units of (μW/L)φQc, the Boltzmann excess is ∫δu dv. With dv = (c + 1/u)du to leading order, this becomes ∫(u/2)du = u²/4. Dividing by the current u + cu²/2 gives (u/4)/(1 + cu/2), which is 1.4% at Vg = 0. In the window 1/c ≪ u ≪ 1 it tends to 1/(2c) = 2.6%. The computed excess is 2.2% at 0.2 V and 2.9% at 1 V, where u is no longer small. Degeneracy shows much more strongly in D/μ, which is 2.27φ at the source at 1 V.

For u ≫ 1, f tends to (1 + c)u and Q to C_series(Vg − V), where C_series = 3.36 µF/cm² combines C_ox and C_q. In the opposite limit u = exp v. At Vg = −0.30 V this gives u = 9.1·10⁻⁶ and n = 9.9·10⁷ cm⁻².

**Terminal charges from continuity**

Currents are positive into a terminal, so I_D = J(L) and I_S = −J(0). Electron charge per area is −Q and the current in the +x direction is −J; continuity therefore reads W ∂Q/∂t = −∂J/∂x. Multiply by ξ = x/L and integrate by parts:

J(L) − (1/L)∫J dx = −W∫ξ ∂Q/∂t dx.

This has the form I_D = J_mean + dZ_D/dt, with

Z_D = −W∫ξQ dx.

The weight 1 − ξ similarly gives I_S = −J_mean + dZ_S/dt, with Z_S = −W∫(1 − ξ)Q dx. For constant mobility, J_mean = (μW/L)∫Q dV. At a given instant Q depends on V alone, so this integral is fixed by the end voltages, whatever the profile between them. The quasi-static approximation enters when Z_D and Z_S are given their steady-state values.

The gate carries Z_G = −Z_S − Z_D. In a time step, each charging current is computed as the difference of the new and old Z divided by the step. The three charging currents then sum to zero, and their accumulated charge vanishes when the voltages return to their starting values, apart from rounding and solver error.

**Capacitances without a zero denominator**

Constant current makes distance proportional to ∫w du, so

ξ(s) = (1/M)∫_s¹ w ds′.

Let ⟨·⟩ be an average over position, which has weight w/M in s. Then ⟨ξ⟩ = ½. Write Z_D = −WLQc a_D, with a_D = ⟨uξ⟩ and a = ⟨u⟩. Let A = ∫w du = ΔM, B = ∫uw du = aA and K = ∫u w(u)[∫_u^(u_s) w du′]du, so that a_D = K/A².

Moving the source limit gives ∂A/∂u_s = w_s and ∂K/∂u_s = w_sB; the boundary term of K vanishes because its inner integral is zero there. Moving the drain limit gives ∂A/∂u_d = −w_d and ∂K/∂u_d = −u_dw_dA. Therefore

∂a_D/∂u_s = w_s(B/A² − 2K/A³) = (w_s/A)(a − 2a_D),
∂a_D/∂u_d = (w_d/A)(2a_D − u_d).

Both have A → 0 at zero drain bias. Using ⟨1 − 2ξ⟩ = 0 and u − u_d = Δs,

a − 2a_D = Δ⟨s(1 − 2ξ)⟩, 2a_D − u_d = 2Δ⟨sξ⟩.

The factor Δ now cancels that in A. Finally ∂u_s/∂Vs = −1/(φf′_s), the same rule holds at the drain, and w/f′ = u. With C_ij = ∂Z_i/∂V_j and X = ⟨s(1 − 2ξ)⟩,

C_DS = (WLC_q/M) u_s X,
C_DD = (WLC_q/M) 2u_d⟨sξ⟩.

Reversing the channel exchanges u_s with u_d, s with 1 − s and ξ with 1 − ξ, and leaves X unchanged. Hence

C_SD = (WLC_q/M) u_d X,
C_SS = (WLC_q/M) 2u_s⟨(1 − s)(1 − ξ)⟩.

Zero row sums express invariance under a common voltage shift; zero column sums express charge conservation. Together they supply the gate entries.

It follows that C_DS/C_SD = Q_s/Q_d whenever X is nonzero. At zero drain bias ξ = 1 − s and X = 1/6: with C_G = WLC_q/f′, C_DD is C_G/3 and C_SD is C_G/6.

**Quadrature and rounding errors**

Twelve Gauss nodes are used in s. To obtain ξ, the polynomial through the nodal values of w is integrated from each node to one. That polynomial has degree 11 and its integral degree 12, so their product has degree 23, which the rule integrates without error. The identity ⟨ξ⟩ = ½ thus survives discretization.

The singularities of w nearest the real axis are poles at ±2πi. On the interval 0 ≤ u ≤ 2, the distances from a pole to the two ends, divided by the half-length 1, sum to 12.9 = ρ + 1/ρ, so ρ = 12.8. Apart from prefactors, Gauss integration of w converges as ρ^(−24), below double-precision rounding, and the interpolated ξ as ρ^(−12), about 5·10⁻¹⁴. On 0 ≤ u ≤ 10, ρ falls to 3.3 and the latter estimate rises to 6·10⁻⁷. These estimates give the rate of convergence and overstate the size of the error: the actual error of ξ is at rounding level on the first interval and about 3·10⁻¹⁰ on the second, far below the physical accuracy of the model.

At small drain bias, subtracting u_d from u_s loses relative accuracy in I. With source grounded, Δ ≈ (u/w)(Vd/φ), so the relative rounding error is of order ε(w + |v|)φ/Vd, where ε is the machine precision. The absolute current error stays small, and the derivatives contain no division by Δ.

Central differences with 10 µV steps test the derivatives at (Vg, Vs, Vd) = (−0.3, 0, 0.5), (0.1, 0, 0.05), (0.5, 0, 0), (1, 0, 0.5) and (1, 0.4, 0) V. Charge and current derivatives agree within 10⁻⁶ of the largest entry in each set. At Vg = 0.1 V, the one-sided capacitance slopes across Vd = 0, taken with 0.1 mV steps, differ by 0.07% of the largest slope.

**The on state and a closed cycle**

The example has effective mass 0.5, two valleys, μ = 50 cm²/Vs, L = 500 nm, W = 1 µm and T = 300 K. At Vg = 1 V and Vd = 0.5 V, u_s = 1.952, u_d = 0.995 and M = 29.76. With μW/L = 100 cm²/Vs, Qc = 1.730 µC/cm² and φ = 25.85 mV,

I = 100 · 0.02585 · 1.730·10⁻⁶ · 0.9565 · 29.76 A = 127 µA (1.27·10⁻⁴ A).

The gate, source and drain charges are 13.18, −7.27 and −5.92 fC. The capacitances C_DS = 3.59 fF and C_SD = 1.83 fF have the ratio 1.96, equal to Q_s/Q_d.

A separate finite-volume solution of the continuity equation, with 300 cells and a small alternating voltage, reproduces the four source–drain capacitances within a relative difference of 1.3·10⁻⁵. It also measures the quasi-static error of the drain current's response to the gate, relative to the full response: 0.03% at a tenth of the intrinsic cut-off frequency of 1.6 GHz, and 2.65% at cut-off. The nearly hundredfold growth is expected: J_mean is correct at each instant, and the error of the steady-state charges starts at first order in frequency. Their time derivative adds one more power, so the error of the current starts at second order.

Nonreciprocity matters for conservation. Suppose the drain charge is instead assigned to a reciprocal gate–drain capacitor, dZ_D = C_GD(dVg − dVd). With the source grounded, take Vg from −0.2 to 1 V, raise Vd from 0 to 0.5 V, return Vg, then return Vd. The integral around this loop is −2.27 fC, about 14,000 electrons per cycle. By Green's theorem it equals the area integral of ∂C_GD/∂Vs, so smaller time steps cannot remove it. The assigned differential differs from the true one by (C_DS − C_SD)dVg + C_SD dVd. Around the loop the first term, due to nonreciprocity, gives −3.45 fC; the second, due to the missing source–drain coupling, gives +1.17 fC. The differential built from C_DG and C_DD integrates to zero within rounding.

**Relation to real devices and short channels**

The parameters are roughly those of monolayer MoS₂ under a hafnia-like oxide. The on-state density is 2.1·10¹³ cm⁻², and the oxide field of 2.4 MV/cm is about half a rough breakdown field of 5 MV/cm. Two losses of on-state current are sized here. A contact resistance of 500 Ω µm at each end lowers the current by 20%. A saturation velocity v_sat of 3·10⁶ cm/s, with velocity μE/(1 + μE/v_sat) and E = dV/dx, divides the current by 1 + μVd/(v_sat L) = 1.17, a loss of 14%. Each estimate leaves the other effect out. A trap density of 10¹² eV⁻¹cm⁻² raises the subthreshold swing by 4.5%. Self-heating is about 17 K averaged over the channel if the heat flows straight down (about 13 K at the source and 25 K at the drain, since the local power varies as 1/Q): about half of this arises across 90 nm of SiO₂, the rest at an interface with an assumed conductance of 15 MW/(m²K). At 358 K, with mobility and gate voltage fixed, the leakage at −0.30 V is 9.3 times larger. A density-dependent mobility would also change the current and the charge partition; that effect is not sized here.

The 500 nm channel is far longer than the electrostatic scale length, which is about 3 nm for a 4 nm oxide and a 0.65 nm channel if no field leaves the channel on the side away from the gate. If field enters the 90 nm of SiO₂ on that side, above a conducting substrate, its slowest part decays over about 29 nm, still far less than 500 nm. Such a substrate also acts as a back gate, which the three-terminal model omits; held at zero on the same voltage origin as the gate, it raises the subthreshold swing from 59.5 to 60.2 mV and lowers the on-state current by 0.4%. (The thin-oxide formula in the numerical output gives 1.6 nm, which is too small here.) The channel is also far longer than 2.9 nm, where the exponential factor for tunnelling at the foot of a rectangular 0.3 eV barrier equals the thermal factor for passing over it. If the field in the SiO₂ is neglected, the transport model fails before gate control does as the channel is shortened. At L = 50 nm, with bias and mobility fixed, the velocity-saturation divisor is already 2.7, and the mean free path for backscattering (taken as independent of energy; it is about twice the mean speed times the relaxation time), estimated from the mobility as 3.4 nm for nondegenerate electrons and 4 to 5 nm at the on-state densities, is 7 to 10% of the channel. The constant-mobility current is then no longer usable, although the charge equation at each point still holds as long as the gate controls the channel locally and the carriers have a local quasi-Fermi level. The numerical output lists the remaining bias points and the full capacitance matrix.

Computed values

```
inputs: mass 0.5 m_e, degeneracy 4, T 300 K, k_ox 16, t_ox 4 nm
inputs: mobility 50 cm2/Vs, L 500 nm, W 1 um, on bias Vg 1 V, Vd 0.5 V
thermal voltage: 25.852 mV
oxide capacitance: 3.5417 uF/cm2
quantum capacitance C_q: 66.928 uF/cm2
ratio c = C_q/C_ox: 18.897
charge unit Qc: 1.7302 uC/cm2
density unit Qc/q: 1.0799e+13 1/cm2
series capacitance of oxide and C_q: 3.3637 uF/cm2
Newton steps for 1e-11 relative accuracy: 6; Gauss nodes: 12
gate voltage where u = 1/c (charging): -0.04944 V
gate voltage where u = 1 (degeneracy): 0.50253 V
Vg[V] | n_source[1/cm2] | I[uA] | swing[mV/dec] | Boltzmann swing[mV/dec] | Boltzmann I / I | (D/mu)/phi at source
-0.30 | 9.8523e+07 | 4.0811e-05 | 59.53 | 59.53 | 1.0000 | 1.0000
-0.10 | 1.6714e+11 | 7.9621e-02 | 68.46 | 68.28 | 1.0034 | 1.0078
 0.00 | 1.2157e+12 | 1.0535e+00 | 124.54 | 124.00 | 1.0138 | 1.0573
 0.20 | 4.7588e+12 | 1.0406e+01 | 314.26 | 313.46 | 1.0219 | 1.2365
 0.50 | 1.0748e+13 | 4.6488e+01 | 700.91 | 698.99 | 1.0255 | 1.5788
 1.00 | 2.1078e+13 | 1.2734e+02 | 1771.61 | 1765.03 | 1.0287 | 2.2749
on state: u_source 1.95177, u_drain 0.99523, M 29.7617
on charges gate, source, drain: [13.1824 -7.2671 -5.9153] fC
on conductances dI/dVg, dI/dVs, dI/dVd: [ 165.503 -337.7    172.197] uS
on capacitances, gate row (by Vg, Vs, Vd): [16.0027 -9.8193 -6.1834] fF
on capacitances, source row (by Vg, Vs, Vd): [-8.0623  6.2342  1.8281] fF
on capacitances, drain row (by Vg, Vs, Vd): [-7.9404  3.5851  4.3553] fF
C_DS/C_SD from continuity equation: 1.9611
Q_source/Q_drain density ratio: 1.9611
largest relative capacitance gap, model to continuity equation: 1.2735e-05
relative slope jump of capacitances across Vd = 0 (step 0.1 mV): 0.0006557
loop drain charge, true differential: 1.3319e-14 fC
loop drain charge, reciprocal capacitors: -2.2718 fC
same in electrons per cycle: -14179
transit time (channel charge / current): 103.52 ps
intrinsic cut-off frequency: 1.646 GHz
quasi-static error of gate-to-drain admittance: 0.029 % at a tenth of cut-off, 2.65 % at cut-off
velocity saturation (3e+06 cm/s): current factor 0.8571
contacts (500 ohm um each): current factor 0.7969
traps (1e+12 /eV cm2): subthreshold swing factor 1.0452
upper valleys (0.2 eV up, DOS ratio 4.2): added charge at fixed band edge 0.567 %
self-heating in on state (90 nm SiO2 below): 16.675 K
at 358 K: leakage at Vg -0.3 V times 9.328, ideal swing 71.03 mV/dec
oxide field at source, on state: 2.3838 MV/cm
mean free path 3.398 nm, share of L 0.680 %
electrostatic scale length 1.561 nm, (scale/L)^2 9.75e-06
L where tunnelling equals thermal factor (0.3 eV barrier): 2.9242 nm
```
